# The mid-bond peak in the Kohn-Sham potential of stretched H₂: test program

```python
# Mid-bond peak of the Kohn-Sham (KS) potential of stretched H2 (atomic units).
# Psi(r1,r2)=sqrt(n(r1)/2) Phi(r2|r1); gauge eps=E(H2)-E(H2+); h = H2+ Hamiltonian.
# Tested: v_s = eps+lap(sqrt n)/(2 sqrt n) = v_ext+v_cond+v_kin+v_resp, where
#  v_cond=<Phi|1/r12|Phi>, v_kin=(1/2)int|grad_1 Phi|^2=(tau-tau_W)/n, v_resp=<Phi|h|Phi>-E(H2+).
# Heitler-London (HL), 1s orbitals a,b at z=-R/2,+R/2, overlap S, D=a^2+b^2+2Sab:
#  v_kin=(1-S^2)|a grad b-b grad a|^2/(2D^2), mid value (1-S)/(2(1+S)) -> I_H=1/2,
#  large R: I_H sech^2(2z) on axis, I_H (R^2/4)/(R^2/4+rho^2) on midplane, v_s(mid)=I_H-2/R.
# 1D soft-Coulomb model, kappa=sqrt(2I), q=<x^2> of the atom:
#  v_kin(mid) = I - 2/R + 2/(kappa R^2) + (4(1+(1-kappa)/kappa^3) + 7q)/R^3 + O(R^-4).
import numpy as np, mpmath as mp, sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh, LinearOperator
from scipy.constants import physical_constants
from pyscf import gto, ao2mo
EV = physical_constants['Hartree energy in eV'][0]
mp.mp.dps = 30

def overlap(R): return np.exp(-R)*(1 + R + R*R/3)

def hl_formula(R, p):  # closed forms: v_kin and v_s (eps=-1/2)
    p = np.array(p, float); dA = p + [0, 0, R/2]; dB = p - [0, 0, R/2]
    rA, rB = np.linalg.norm(dA), np.linalg.norm(dB)
    a, b, S = np.exp(-rA), np.exp(-rB), overlap(R)
    D = a*a + b*b + 2*S*a*b
    vk = 0.5*(1 - S*S)*(a*b/D)**2*np.sum((dA/rA - dB/rB)**2)
    return vk, vk - (a*(a + S*b)/rA + b*(b + S*a)/rB)/D

def prolate(R):  # quadrature for axially symmetric integrands
    x, wx = np.polynomial.laguerre.laggauss(12); e, we = np.polynomial.legendre.leggauss(200)
    xi, eta = np.meshgrid(1 + x/R, e, indexing='ij')
    w = np.outer(wx*np.exp(x)/R, we)*2*np.pi*(R/2)**3*(xi**2 - eta**2)
    a = np.exp(-R/2*(xi + eta))/np.sqrt(np.pi); b = np.exp(-R/2*(xi - eta))/np.sqrt(np.pi)
    return w, a, b, (xi**2 + eta**2 - 2)/(xi**2 - eta**2)

def vkin_definition(R, p, d=1e-4):
    w, a2, b2, _ = prolate(R)
    def phi(q):
        psi = np.exp(-np.linalg.norm(q + [0, 0, R/2]))*b2 + np.exp(-np.linalg.norm(q - [0, 0, R/2]))*a2
        return psi/np.sqrt(np.sum(w*psi**2))
    p = np.array(p, float)
    return sum(0.5*np.sum(w*((phi(p + d*u) - phi(p - d*u))/(2*d))**2) for u in np.eye(3))

def vs_inversion(R, p, restricted=False):  # numerical Laplacian of sqrt(n), eps=-1/2
    S = mp.mpf(1) if restricted else mp.mpf(overlap(R))
    def f(x, y, z):
        a = mp.exp(-mp.sqrt(x*x + y*y + (z + R/2)**2)); b = mp.exp(-mp.sqrt(x*x + y*y + (z - R/2)**2))
        return mp.sqrt(a*a + b*b + 2*S*a*b)
    p = tuple(mp.mpf(c) for c in p)
    lap = sum(mp.diff(f, p, o) for o in [(2, 0, 0), (0, 2, 0), (0, 0, 2)])
    return float(lap/(2*f(*p)) - mp.mpf(1)/2)

for R in (2.0, 4.0, 10.0):
    w, a, b, _ = prolate(R)
    assert abs(np.sum(w*a*b) - overlap(R)) < 1e-10
    for p in [(0, 0, 0), (0, 0, 0.3), (1.1, 0.4, 0), (0.7, 0, -0.6)]:
        vk, vs = hl_formula(R, p)
        assert abs(vkin_definition(R, p) - vk) < 1e-6
        assert abs(vs_inversion(R, p) - vs) < 1e-9
    S = overlap(R)
    assert abs(vkin_definition(R, (0, 0, 0)) - 0.5*(1 - S)/(1 + S)) < 1e-6
for z in (0, 0.2, 0.5, 1.0):
    assert abs(vkin_definition(24.0, (0, 0, z)) - 0.5/np.cosh(2*z)**2) < 1e-6
assert abs(vkin_definition(24.0, (5, 0, 0)) - 0.5*144/169) < 1e-6
v0 = vs_inversion(10.0, (0, 0, 0)); vr = vs_inversion(10.0, (0, 0, 0), True)
assert v0 > vs_inversion(10.0, (0, 0, 0.1)) and v0 > vs_inversion(10.0, (0.5, 0, 0))
assert abs(vr + 0.2) < 1e-9
print(f"HL R=10 bohr, inverted v_s(mid) = {v0:.5f} Ha = {v0*EV:.3f} eV")
print(f"sigma_g^2 density R=10 bohr, inverted v_s(mid) = {vr:.5f} Ha")
last = None
for R in (6.0, 8.0, 10.0):
    w, a, b, cs = prolate(R); S = overlap(R); D = a*a + b*b + 2*S*a*b
    T = 2*(0.5 + S*(-S/2 + np.exp(-R)*(1 + R)))/(1 + S*S)
    ga, gb = 2*(a + S*b)*a, 2*(b + S*a)*b
    TW = np.sum(w*(ga*ga + gb*gb + 2*ga*gb*cs)/(8*D))/(1 + S*S)
    Tc = np.sum(w*0.5*(1 - S*S)*(a*b)**2*(2 - 2*cs)/D)/(1 + S*S)
    assert abs(T - TW - Tc) < 1e-9 and (last is None or Tc < last/3)
    last = Tc
    print(f"HL R={R:.0f} bohr: S = {S:.5f}, T = {T:.6f}, T_W = {TW:.6f}, T_c = {Tc:.6f} Ha")

# exact 1D soft-Coulomb model on a grid (8th-order differences, error about 1e-5)
R, dx = 14.0, 0.2
x = dx*np.arange(-80, 81); N = x.size; m = N//2
fw = sp.finite_diff_weights(2, list(range(-4, 5)), 0)
D1, D2 = [sum(float(c)*np.eye(N, k=k) for k, c in zip(range(-4, 5), fw[o][-1]))/dx**o for o in (1, 2)]
soft = lambda t: 1/np.sqrt(1 + t*t)
vext = -soft(x + R/2) - soft(x - R/2); h = -0.5*D2 + np.diag(vext); W = soft(x[:, None] - x[None, :])
ea, ua = eigh(-0.5*D2 - np.diag(soft(x + R/2))); at = ua[:, 0]; I1 = -ea[0]
def matvec(v):  # antisymmetric (triplet) part is shifted away
    C = v.reshape(N, N); Cs = 0.5*(C + C.T); hC = h @ Cs
    return (hC + hC.T + W*Cs + 5*(C - Cs)).ravel()
g = np.outer(at, at[::-1])
E2, vec = eigsh(LinearOperator((N*N, N*N), matvec=matvec, dtype=float), k=1, which='SA',
                v0=(g + g.T).ravel(), tol=1e-12, ncv=40)
C = vec[:, 0].reshape(N, N); E1 = eigh(h, eigvals_only=True)[0]
n = 2*np.sum(C*C, 1); tw = (D1 @ n)**2/(8*n*n)
vk = np.sum((D1 @ C)**2, 1)/n - tw; vc = 2*np.sum(C*C*W, 1)/n
vp = 2*np.sum((C @ h)*C, 1)/n - E1; vinv = E2[0] - E1 + (D2 @ n)/(4*n) - tw
err = np.max(np.abs(vinv - (vext + vc + vk + vp))[np.abs(x) <= 10])
kap = np.sqrt(2*I1); quad = np.sum(at*at*(x + R/2)**2)
neighbour = W @ at[::-1]**2 - soft(x - R/2)  # static field of the frozen neutral atom at +R/2
fr = eigh(-0.5*D2 + np.diag(neighbour - soft(x + R/2)))[1][:, 0]
log_free = 0.5*((D1 @ at)[m]/at[m])**2; log_frozen = 0.5*((D1 @ fr)[m]/fr[m])**2
series_free = I1 - 2/R + 2/(kap*R*R) + 4*(1 + (1 - kap)/kap**3)/R**3
series_full = series_free + 7*quad/R**3
print(f"1D model R={R:.0f} bohr: I_atom = {I1:.5f}, E2-E1 = {E2[0]-E1:.5f} Ha")
print(f"1D atom: kappa = {kap:.5f} 1/bohr, q = <x^2> = {quad:.4f} bohr^2")
print(f"1D max |v_s inverted - sum of terms|, |x|<=10 bohr = {err:.1e} Ha")
print(f"1D mid: neighbour field = {neighbour[m]:.5f}, 8q/R^3 = {8*quad/R**3:.5f}, 7q/R^3 = {7*quad/R**3:.5f} Ha")
print(f"1D mid: free-atom (a'/a)^2/2 = {log_free:.5f}, free series = {series_free:.5f} Ha")
print(f"1D mid: exact v_kin = {vk[m]:.5f}, frozen neighbour = {log_frozen:.5f}, full series = {series_full:.5f} Ha")
print(f"1D mid: v_ext = {vext[m]:.5f}, v_cond = {vc[m]:.5f}, v_resp = {vp[m]:.5f}, v_s = {vinv[m]:.5f} Ha")
assert err < 5e-4
assert abs(log_free - series_free) < 6e-4            # next term of the series is about 3e-4
assert abs(neighbour[m]/(8*quad/R**3) - 1) < 0.1     # next multipole is a few per cent
assert vk[m] > log_free + 1e-3                       # the quadrupole repulsion raises the peak
assert abs(vk[m] - log_frozen) < 2e-3                # neglected polarization, about 1e-3
assert abs(vk[m] - series_full) < 2e-3               # neglected R^-4 terms, about 1e-3 each

# full CI of real H2
bas = {'H': [[0, [0.03*2.0**k, 1.0]] for k in range(14)] + [[1, [0.06*2.5**k, 1.0]] for k in range(4)]}
print("basis per H (bohr^-2): s 0.03*2^k k=0..13; p 0.06*2.5^k k=0..3")
atom = gto.M(atom='H 0 0 0', basis=bas, spin=1, unit='Bohr', verbose=0)
e, u = eigh(atom.intor('int1e_kin') + atom.intor('int1e_nuc'), atom.intor('int1e_ovlp'))
ao = atom.eval_gto('GTOval_sph_deriv1', np.array([[0, 0, 5.0]]))[:, 0] @ u[:, 0]
IH = -e[0]
print(f"H atom in basis: I_H = {IH:.6f} Ha = {IH*EV:.3f} eV, a'/a at 5 bohr = {ao[3]/ao[0]:.5f} 1/bohr")
assert abs(IH - 0.5) < 1e-4
assert abs(ao[3]/ao[0] + 1) < 5e-3

def fci(R):
    mol = gto.M(atom=[['H', (0, 0, -R/2)], ['H', (0, 0, R/2)]], basis=bas, unit='Bohr', verbose=0)
    s, X = eigh(mol.intor('int1e_ovlp')); X = X[:, s > 1e-7]/np.sqrt(s[s > 1e-7])
    e, U = eigh(X.T @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X); U = X @ U; k = e.size
    eri = ao2mo.incore.full(mol.intor('int2e', aosym='s8'), U, compact=False).reshape(k, k, k, k)
    I, J = np.tril_indices(k); nm = np.where(I == J, 0.5, np.sqrt(0.5))
    G = eri.transpose(0, 2, 1, 3)[I, J]
    H = 2*np.outer(nm, nm)*(G[:, I, J] + G[:, J, I]) + np.diag(e[I] + e[J])
    E, y = eigh(0.5*(H + H.T), subset_by_index=[0, 0])
    C = np.zeros((k, k)); C[I, J] += nm*y[:, 0]; C[J, I] += nm*y[:, 0]
    def terms(p):
        c = mol.eval_gto('GTOval_sph_deriv1', np.array([p], float))[:, 0] @ U @ C
        q = c[0] @ c[0]
        with mol.with_rinv_origin(p):
            V = U.T @ mol.intor('int1e_rinv') @ U
        vkin = np.sum(c[1:]**2)/(2*q) - np.sum((c[1:] @ c[0])**2)/(2*q*q)
        return vkin, c[0] @ V @ c[0]/q, (c[0]**2) @ e/q - e[0], 2*np.sum((C @ C)*V), 2*q
    return E[0], e[0], terms

dev = []
for R in (6.0, 8.0, 10.0):
    E, e0, terms = fci(R)
    vkin, vcond, vresp, vH, dens = terms((0.0, 0.0, 0.0))
    vs = -4/R + vcond + vkin + vresp; vcor = vkin + vresp + vcond - vH/2; dev.append(abs(vkin - IH))
    print(f"FCI R={R:.0f} bohr: E_total = {E+1/R:.6f}, I_mol = {e0-E:.6f} Ha, n(mid) = {dens:.3e} bohr^-3")
    print(f"  v_kin = {vkin:.4f} Ha = {vkin*EV:.2f} eV, HL v_kin = {hl_formula(R, (0, 0, 0))[0]:.4f} Ha")
    print(f"  v_ext = {-4/R:.4f}, v_cond = {vcond:.4f}, v_H/2 = {vH/2:.4f}, v_resp = {vresp:.4f} Ha")
    print(f"  v_c = {vcor:.4f}, v_s = {vs:.4f}, I_H-2/R = {IH-2/R:.4f} Ha")
# at R=10 the neglected overlap and R^-4 polarization terms are each of order 1e-3 Ha
assert dev[0] > dev[1] > dev[2]
assert dev[2] < 0.015
assert abs(e0 - E - IH) < 2e-3
assert 0 <= vresp < 0.008
assert abs(vcond - 2/R) < 0.012
assert abs(vH/2 - 2/R) < 2e-3
assert abs(vcor - vkin) < 0.01
assert abs(vs - (IH - 2/R)) < 0.02
for z in (0.25, 0.5, 1.0):
    v = terms((0.0, 0.0, z))[0]; ref = IH/np.cosh(2*z)**2
    print(f"FCI R=10, z = {z:.2f} bohr: v_kin = {v:.4f}, I_H sech^2(2z) = {ref:.4f} Ha")
    assert abs(v - ref) < 0.02
for rho in (2.0, 4.0):
    v = terms((rho, 0.0, 0.0))[0]; ref = IH*25/(25 + rho*rho)
    print(f"FCI R=10, rho = {rho:.1f} bohr: v_kin = {v:.4f}, midplane formula = {ref:.4f} Ha")
    assert abs(v - ref) < 0.02
width = 2*brentq(lambda z: terms((0.0, 0.0, z))[0] - vkin/2, 0.1, 1.5)
print(f"FCI R=10 FWHM = {width:.4f} bohr, arcosh(sqrt 2) = {np.arccosh(np.sqrt(2)):.4f} bohr")
assert abs(width - np.arccosh(np.sqrt(2))) < 0.03
print("all tests passed")
```

Printed output:

```
HL R=10 bohr, inverted v_s(mid) = 0.29799 Ha = 8.109 eV
sigma_g^2 density R=10 bohr, inverted v_s(mid) = -0.20000 Ha
HL R=6 bohr: S = 0.04710, T = 0.997204, T_W = 0.986687, T_c = 0.010518 Ha
HL R=8 bohr: S = 0.01018, T = 0.999854, T_W = 0.997841, T_c = 0.002013 Ha
HL R=10 bohr: S = 0.00201, T = 0.999994, T_W = 0.999647, T_c = 0.000347 Ha
1D model R=14 bohr: I_atom = 0.66978, E2-E1 = -0.66924 Ha
1D atom: kappa = 1.15739 1/bohr, q = <x^2> = 1.1916 bohr^2
1D max |v_s inverted - sum of terms|, |x|<=10 bohr = 7.8e-06 Ha
1D mid: neighbour field = 0.00361, 8q/R^3 = 0.00347, 7q/R^3 = 0.00304 Ha
1D mid: free-atom (a'/a)^2/2 = 0.53679, free series = 0.53705 Ha
1D mid: exact v_kin = 0.53995, frozen neighbour = 0.54098, full series = 0.54009 Ha
1D mid: v_ext = -0.28284, v_cond = 0.14380, v_resp = 0.00062, v_s = 0.40153 Ha
basis per H (bohr^-2): s 0.03*2^k k=0..13; p 0.06*2.5^k k=0..3
H atom in basis: I_H = 0.499995 Ha = 13.606 eV, a'/a at 5 bohr = -0.99972 1/bohr
FCI R=6 bohr: E_total = -1.000736, I_mol = 0.488982 Ha, n(mid) = 1.717e-03 bohr^-3
  v_kin = 0.4268 Ha = 11.61 eV, HL v_kin = 0.4550 Ha
  v_ext = -0.6667, v_cond = 0.3284, v_H/2 = 0.3309, v_resp = 0.0064 Ha
  v_c = 0.4308, v_s = 0.0950, I_H-2/R = 0.1667 Ha
FCI R=8 bohr: E_total = -1.000036, I_mol = 0.497539 Ha, n(mid) = 2.173e-04 bohr^-3
  v_kin = 0.4853 Ha = 13.21 eV, HL v_kin = 0.4899 Ha
  v_ext = -0.5000, v_cond = 0.2482, v_H/2 = 0.2496, v_resp = 0.0019 Ha
  v_c = 0.4858, v_s = 0.2354, I_H-2/R = 0.2500 Ha
FCI R=10 bohr: E_total = -0.999998, I_mol = 0.499440 Ha, n(mid) = 2.902e-05 bohr^-3
  v_kin = 0.4967 Ha = 13.51 eV, HL v_kin = 0.4980 Ha
  v_ext = -0.4000, v_cond = 0.1989, v_H/2 = 0.1999, v_resp = 0.0007 Ha
  v_c = 0.4964, v_s = 0.2963, I_H-2/R = 0.3000 Ha
FCI R=10, z = 0.25 bohr: v_kin = 0.3911, I_H sech^2(2z) = 0.3932 Ha
FCI R=10, z = 0.50 bohr: v_kin = 0.2094, I_H sech^2(2z) = 0.2100 Ha
FCI R=10, z = 1.00 bohr: v_kin = 0.0354, I_H sech^2(2z) = 0.0353 Ha
FCI R=10, rho = 2.0 bohr: v_kin = 0.4283, midplane formula = 0.4310 Ha
FCI R=10, rho = 4.0 bohr: v_kin = 0.3019, midplane formula = 0.3049 Ha
FCI R=10 FWHM = 0.8836 bohr, arcosh(sqrt 2) = 0.8814 bohr
all tests passed
```
